# Tunnelling from a surface into s and p_z tip orbitals: test program

```python
"""Chen's derivative rule for tunnelling between a sample and a p_z tip orbital.

Result under test (tip centre r0, z pointing away from the sample):
  s tip,   tail C_s k0(kappa rho):            M_s = -(2 pi hbar^2/m)(C_s/kappa) psi(r0)
  p_z tip, tail C_p k1(kappa rho) cos(theta): M_p = -(2 pi hbar^2/m)(C_p/kappa^2) dpsi/dz(r0)
psi: sample wavefunction without the tip; kappa: common vacuum decay constant;
rho: distance from r0; k0(u) = exp(-u)/u; k1(u) = -dk0/du.
Lengths are in nm and energies in eV. The p_z lobe pointing away from the sample is positive.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_kn, spherical_in

hbar2_over_m = const.hbar**2 / (const.m_e * const.e) * 1e18   # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm

# Example inputs
barrier = 4.5
row_period = 0.77
along_period = 0.38
height = 0.8
well_radius = 0.15
wave_amplitude = 1.0      # nm^-3/2
mix = 0.5                 # relative amplitude of the lateral wave at z = 0
bias = 2.0
temperature = 300.0


def decay(energy_barrier):
    return np.sqrt(2 * energy_barrier / hbar2_over_m)


kappa = decay(barrier)
g_row = 2 * np.pi / row_period
gamma = np.hypot(kappa, g_row)
gain = gamma / kappa


def k0(u):
    return np.exp(-u) / u


def k1(u):
    return np.exp(-u) * (1 / u + 1 / u**2)


# ---- Test 1: Bardeen surface integral on planes, asymmetric sample function
def sample_sources(x, y, z, decay_constant):
    total = 0.0
    for strength, sx, sy, sz in ((1.0, 0.10, -0.05, 0.0), (0.6, -0.20, 0.10, -0.05)):
        distance = np.sqrt((x - sx)**2 + (y - sy)**2 + (z - sz)**2)
        total = total + strength * k0(decay_constant * distance)
    return total


def tip_tail(kind, x, y, z):
    dz = z - height
    rho = np.sqrt(x**2 + y**2 + dz**2)
    if kind == "s":
        return k0(kappa * rho)
    return k1(kappa * rho) * (dz if kind == "pz" else x) / rho


step = 1e-4
axis = np.arange(-1.8, 1.8001, 0.02)
grid_x, grid_y = np.meshgrid(axis, axis, indexing="ij")


def plane_element(kind, plane_z, sample_decay):
    """Bardeen integral in units of hbar^2/m for unit tail coefficient."""
    def tip(z):
        return tip_tail(kind, grid_x, grid_y, z)

    def sample(z):
        return sample_sources(grid_x, grid_y, z, sample_decay)
    d_tip = (tip(plane_z + step) - tip(plane_z - step)) / (2 * step)
    d_sample = (sample(plane_z + step) - sample(plane_z - step)) / (2 * step)
    flux = tip(plane_z) * d_sample - sample(plane_z) * d_tip
    return 0.5 * flux.sum() * 0.02**2


def psi_at(x, z):
    return sample_sources(x, 0.0, z, kappa)


rule_unit = {
    "s": -2 * np.pi / kappa * psi_at(0.0, height),
    "pz": -2 * np.pi / kappa**2
          * (psi_at(0.0, height + step) - psi_at(0.0, height - step)) / (2 * step),
    "px": -2 * np.pi / kappa**2
          * (psi_at(step, height) - psi_at(-step, height)) / (2 * step)}
plane_error = 0.0
for kind, expected in rule_unit.items():
    for plane_z in (0.35, 0.50):
        error = abs(plane_element(kind, plane_z, kappa) / expected - 1)
        plane_error = max(plane_error, error)
assert plane_error < 1e-5     # finite-difference error is of order (kappa*step)^2

# Unequal decay constants: the integral must depend on the chosen plane
low_plane = plane_element("pz", 0.35, 1.1 * kappa)
high_plane = plane_element("pz", 0.50, 1.1 * kappa)
plane_spread = abs(high_plane / low_plane - 1)
assert plane_spread > 0.05


# ---- Tip orbitals: normalized bound states of spherical wells at -barrier
def decaying(l, u, derivative=False):
    return 2 / np.pi * spherical_kn(l, u, derivative=derivative)


def make_tip(l, low, high):
    outer = kappa * well_radius

    def mismatch(x):
        return (x * spherical_jn(l, x, derivative=True) * decaying(l, outer)
                - outer * decaying(l, outer, True) * spherical_jn(l, x))
    x = brentq(mismatch, low, high, xtol=1e-14)
    k_in = x / well_radius
    depth = hbar2_over_m / 2 * (k_in**2 + kappa**2)
    inner_ratio = decaying(l, outer) / spherical_jn(l, x)
    inside = quad(lambda r: (inner_ratio * spherical_jn(l, k_in * r) * r)**2,
                  0, well_radius)[0]
    outside = quad(lambda r: (decaying(l, kappa * r) * r)**2,
                   well_radius, well_radius + 4)[0]
    coefficient = 1 / np.sqrt(4 * np.pi / (2 * l + 1) * (inside + outside))
    return dict(l=l, k_in=k_in, depth=depth, C=coefficient,
                B=coefficient * inner_ratio, outside=outside / (inside + outside))


tip_s = make_tip(0, np.pi / 2, np.pi)
tip_p = make_tip(1, np.pi, 4.4934)


# ---- Test 2: matrix element from the volume integral of chi * U_tip * psi
def volume_element(tip, wave, x_tip):
    nodes, weights = np.polynomial.legendre.leggauss(24)
    r = 0.5 * well_radius * (nodes + 1)
    wr = 0.5 * well_radius * weights
    phi = 2 * np.pi * np.arange(32) / 32
    R, c, P = np.meshgrid(r, nodes, phi, indexing="ij")
    weight = (wr[:, None, None] * weights[None, :, None] * 2 * np.pi / 32) * R**2
    x = x_tip + R * np.sqrt(1 - c**2) * np.cos(P)
    orbital = tip["B"] * spherical_jn(tip["l"], tip["k_in"] * R) * c**tip["l"]
    return np.sum(weight * orbital * (-tip["depth"]) * wave(x, height + R * c))


def uniform_wave(x, z):
    return wave_amplitude * np.exp(-kappa * z)


def lateral_wave(x, z):
    return wave_amplitude * mix * np.cos(g_row * x) * np.exp(-gamma * z)


def psi(x, z):
    return uniform_wave(x, z) + lateral_wave(x, z)


def dpsi_dz(x, z):
    return -kappa * uniform_wave(x, z) - gamma * lateral_wave(x, z)


def rule_s(x):
    return -2 * np.pi * hbar2_over_m * tip_s["C"] / kappa * psi(x, height)


def rule_p(x):
    return -2 * np.pi * hbar2_over_m * tip_p["C"] / kappa**2 * dpsi_dz(x, height)


volume_error = 0.0
for x_tip in (0.0, 0.13, row_period / 2):
    volume_error = max(volume_error,
                       abs(volume_element(tip_s, psi, x_tip) / rule_s(x_tip) - 1),
                       abs(volume_element(tip_p, psi, x_tip) / rule_p(x_tip) - 1))
assert volume_error < 1e-7
assert rule_s(0.0) < 0 < rule_p(0.0)

numeric_gain = ((volume_element(tip_p, lateral_wave, 0.0)
                 / volume_element(tip_s, lateral_wave, 0.0))
                / (volume_element(tip_p, uniform_wave, 0.0)
                   / volume_element(tip_s, uniform_wave, 0.0)))
assert abs(numeric_gain / gain - 1) < 1e-7


# ---- Test 3: exact splitting, zero-range sample centre and p-resonant tip well
def tip_response(l, q):
    """Coefficient of the outgoing decaying wave scattered by the tip well."""
    k_in = np.sqrt(2 * tip_p["depth"] / hbar2_over_m - q**2)
    a, u = k_in * well_radius, q * well_radius
    j, dj = spherical_jn(l, a), k_in * spherical_jn(l, a, derivative=True)
    i, di = spherical_in(l, u), q * spherical_in(l, u, derivative=True)
    k, dk = decaying(l, u), q * decaying(l, u, True)
    return (dj * i - di * j) / (dk * j - dj * k)


def splitting_comparison(distance):
    # Normalized zero-range state: sqrt(kappa/2pi) exp(-kappa r)/r
    def state(z):
        return np.sqrt(kappa / (2 * np.pi)) * np.exp(-kappa * z) / z
    slope = (state(distance + step) - state(distance - step)) / (2 * step)
    element = -2 * np.pi * hbar2_over_m * tip_p["C"] / kappa**2 * slope
    shift = abs(element) / (hbar2_over_m * kappa)

    def condition(delta):
        q = kappa + delta
        scattered = sum((2 * l + 1) * tip_response(l, q) * decaying(l, q * distance)**2
                        for l in range(13))
        return delta - q * scattered
    upper = brentq(condition, 0.2 * shift, 5 * shift, xtol=1e-14)
    lower = brentq(condition, -5 * shift, -0.2 * shift, xtol=1e-14)
    exact = hbar2_over_m / 2 * ((kappa + upper)**2 - (kappa + lower)**2)
    return exact, 2 * abs(element)


exact_far, rule_far = splitting_comparison(height)
exact_near, rule_near = splitting_comparison(0.4)
error_far = abs(rule_far / exact_far - 1)
error_near = abs(rule_near / exact_near - 1)
assert error_far < 1e-3
assert error_far < error_near     # first-order tunnelling improves with distance


# ---- Test 4: constant-current corrugation by root search
def corrugation(signal):
    setpoint = signal(row_period / 4, height)**2
    tops = [brentq(lambda z: np.log(signal(x, z)**2 / setpoint),
                   height - 0.1, height + 0.1) for x in (0.0, row_period / 2)]
    return tops[0] - tops[1]


corr_s, corr_p = corrugation(psi), corrugation(dpsi_dz)
epsilon = mix * np.exp(-(gamma - kappa) * height)
corr_s_formula = 2 * epsilon / kappa
corr_p_formula = gain * corr_s_formula
assert abs(corr_s / corr_s_formula - 1) < 0.01    # neglected terms are of order epsilon^2
assert abs(corr_p / corr_p_formula - 1) < 0.01

# ---- Neglected effects for the example's own numbers
gap = height - well_radius


def contrast(energy_barrier, g):
    """Lateral-to-uniform amplitude ratio at the tip centre, and the p_z gain."""
    q = decay(energy_barrier)
    return mix * np.exp(-(np.hypot(q, g) - q) * height), np.hypot(q, g) / q


def tilted_log_amplitude(g):
    """ln[psi(height)/psi(0)]: linear potential in the gap, flat beyond the apex.

    For a state in the middle of the bias window, with electrons flowing to the tip.
    """
    def local_square(z):
        return 2 * (barrier + bias / 2 - bias * z / gap) / hbar2_over_m + g**2
    tip_slope = -np.sqrt(local_square(gap))
    solution = solve_ivp(lambda z, y: [local_square(z) - y[0]**2, y[0]],
                         (gap, 0.0), [tip_slope, 0.0], rtol=1e-9, atol=1e-11)
    result = -solution.y[1, -1] + tip_slope * (height - gap)
    wkb = (-quad(lambda z: np.sqrt(local_square(z)), 0, gap)[0]
           + 0.25 * np.log(local_square(0.0) / local_square(gap))
           + tip_slope * (height - gap))
    assert abs(result - wkb) < 0.05    # the two amplitudes agree within 1% for these inputs
    return result


log_uniform = tilted_log_amplitude(0.0)
epsilon_tilt = mix * np.exp(tilted_log_amplitude(g_row) - log_uniform)
gain_tilt = contrast(barrier - bias / 2, g_row)[1]
current_tilt = np.exp(2 * (log_uniform + kappa * height))

n = np.arange(1, 200001)
image_sum = 0.5 * (1 + np.sum(n / (n**2 - 0.25) - 1 / n))
assert abs(image_sum - np.log(2)) < 1e-8
image_lowering = coulomb * image_sum / gap
epsilon_image, gain_image = contrast(barrier - image_lowering, g_row)

thermal = const.k * temperature / const.e
gain_thermal = contrast(barrier - 3.5 * thermal, g_row)[1]
gain_s_plus = (gain - 0.2) / (1 - 0.2)
gain_s_minus = (gain + 0.2) / (1 + 0.2)
epsilon_along, gain_along = contrast(barrier, 2 * np.pi / along_period)

print(f"barrier {barrier:.2f} eV; bias {bias:.1f} V; temperature {temperature:.0f} K")
print(f"row period {row_period:.2f} nm; spacing along row {along_period:.2f} nm")
print(f"tip-centre height {height:.2f} nm; well radius {well_radius:.2f} nm; gap {gap:.2f} nm")
print(f"wave amplitude {wave_amplitude:.1f} nm^-3/2; lateral mix b {mix:.2f}")
print(f"hbar^2/m = {hbar2_over_m:.5f} eV nm^2")
print(f"kappa = {kappa:.3f} nm^-1; g = {g_row:.3f} nm^-1; gamma = {gamma:.3f} nm^-1")
print(f"well depth: s tip {tip_s['depth']:.3f} eV; p_z tip {tip_p['depth']:.3f} eV")
print(f"tail coefficient: C_s {tip_s['C']:.3f}, C_p {tip_p['C']:.3f} nm^-3/2")
print(f"norm outside well: s {tip_s['outside']:.3f}; p_z {tip_p['outside']:.3f}")
print(f"over row: psi = {psi(0.0, height):.4e} nm^-3/2")
print(f"over row: dpsi/dz = {dpsi_dz(0.0, height):.4e} nm^-5/2")
print(f"over row: M_s = {rule_s(0.0)*1e6:.3f} micro-eV; M_p = {rule_p(0.0)*1e6:.3f} micro-eV")
print(f"between rows: M_s = {rule_s(row_period/2)*1e6:.3f} micro-eV; "
      f"M_p = {rule_p(row_period/2)*1e6:.3f} micro-eV")
print(f"over row: (M_p/M_s)^2 = {(rule_p(0.0)/rule_s(0.0))**2:.3f}")
print(f"p_z amplitude gain gamma/kappa = {gain:.4f}; from volume integrals {numeric_gain:.4f}")
print(f"separate cos(gx) state, imaged with period pi/g: current gain (gamma/kappa)^2 = {gain**2:.4f}")
print(f"lateral/uniform amplitude at tip centre = {epsilon:.5f}")
print(f"corrugation, root search: s {corr_s*1e3:.2f} pm; p_z {corr_p*1e3:.2f} pm")
print(f"corrugation, formula: s {corr_s_formula*1e3:.2f} pm; p_z {corr_p_formula*1e3:.2f} pm")
print(f"along row: gain {gain_along:.4f}; lateral/uniform amplitude {epsilon_along:.6f}")
print(f"largest relative error, plane integrals: {plane_error:.1e}")
print(f"largest relative error, volume integrals: {volume_error:.1e}")
print(f"plane dependence with sample decay constant 10% larger: {100*plane_spread:.1f} %")
print(f"splitting at {height:.1f} nm: exact {exact_far*1e3:.5f} meV; 2|M_p| {rule_far*1e3:.5f} meV")
print(f"splitting at 0.4 nm: exact {exact_near*1e3:.4f} meV; 2|M_p| {rule_near*1e3:.4f} meV")
print(f"relative splitting error: {error_far:.1e} at {height:.1f} nm; {error_near:.1e} at 0.4 nm")
print(f"gap field = {bias/gap*10:.1f} MV/cm; mid-window state: barrier at tip end {barrier-bias/2:.2f} eV")
print(f"tilted barrier, mid-window state: gain {gain_tilt:.4f}; lateral/uniform amplitude {epsilon_tilt:.5f}")
print(f"tilted/flat uniform-wave density at tip centre, mid-window state = {current_tilt:.3f}")
print(f"image lowering at mid-gap = {image_lowering:.3f} eV")
print(f"barrier lowered by that: gain {gain_image:.4f}; lateral/uniform {epsilon_image:.5f}")
print(f"s admixture +0.2: gain {gain_s_plus:.4f}; -0.2: gain {gain_s_minus:.4f}")
print(f"kT = {thermal*1e3:.2f} meV; gain with barrier lower by 3.5 kT = {gain_thermal:.4f}")
print("every check passed")
```

Output:

```
barrier 4.50 eV; bias 2.0 V; temperature 300 K
row period 0.77 nm; spacing along row 0.38 nm
tip-centre height 0.80 nm; well radius 0.15 nm; gap 0.65 nm
wave amplitude 1.0 nm^-3/2; lateral mix b 0.50
hbar^2/m = 0.07620 eV nm^2
kappa = 10.868 nm^-1; g = 8.160 nm^-1; gamma = 13.590 nm^-1
well depth: s tip 12.748 eV; p_z tip 24.166 eV
tail coefficient: C_s 36.188, C_p 44.818 nm^-3/2
norm outside well: s 0.246; p_z 0.280
over row: psi = 1.7703e-04 nm^-3/2
over row: dpsi/dz = -1.9497e-03 nm^-5/2
over row: M_s = -282.222 micro-eV; M_p = 354.220 micro-eV
between rows: M_s = -251.967 micro-eV; M_p = 307.363 micro-eV
over row: (M_p/M_s)^2 = 1.575
p_z amplitude gain gamma/kappa = 1.2505; from volume integrals 1.2505
separate cos(gx) state, imaged with period pi/g: current gain (gamma/kappa)^2 = 1.5638
lateral/uniform amplitude at tip centre = 0.05664
corrugation, root search: s 10.45 pm; p_z 13.09 pm
corrugation, formula: s 10.42 pm; p_z 13.03 pm
along row: gain 1.8206; lateral/uniform amplitude 0.000398
largest relative error, plane integrals: 4.2e-07
largest relative error, volume integrals: 2.2e-15
plane dependence with sample decay constant 10% larger: 13.9 %
splitting at 0.8 nm: exact 1.21271 meV; 2|M_p| 1.21271 meV
splitting at 0.4 nm: exact 207.0438 meV; 2|M_p| 206.7132 meV
relative splitting error: 1.1e-07 at 0.8 nm; 1.6e-03 at 0.4 nm
gap field = 30.8 MV/cm; mid-window state: barrier at tip end 3.50 eV
tilted barrier, mid-window state: gain 1.3133; lateral/uniform amplitude 0.05189
tilted/flat uniform-wave density at tip centre, mid-window state = 1.871
image lowering at mid-gap = 1.536 eV
barrier lowered by that: gain 1.3623; lateral/uniform 0.03879
s admixture +0.2: gain 1.3131; -0.2: gain 1.2088
kT = 25.85 meV; gain with barrier lower by 3.5 kT = 1.2551
every check passed
```
